# Transmission-line extraction with an uncontacted strip under the metal edge

## Problem

Two identical metal contacts of width \(W\) lie on a thin conducting film of sheet resistance \(R_s\). Their facing edges, the front edges, are a distance \(d\) apart. Resistance is measured for several values of \(d\), and a straight line is fitted to the data.

Under each metal, a strip next to the front edge makes no electrical contact with the film. It may be an undercut or a residue of insulator. The strip has length \(\delta\) along the current and spans the full width of the contact. Behind it, the metal touches the film over a length \(\ell\) with uniform contact resistivity \(\rho_c\). The true transfer length is

\[
L_T=\sqrt{\rho_c/R_s}.
\]

Take \(R_s=100\) ohm per square, \(\rho_c=1.0\times10^{-6}\) ohm cm², \(W=100\) µm and \(\delta=0.50\) µm. Each metal is 10 µm long, strip included. The spacings are 2, 5, 10, 20 and 40 µm.

1. Find the resistance of the contacted part alone, and its long-contact limit.
2. Find the measured resistance as a function of \(d\).
3. The standard extraction assumes contact from the front edge onward and a long contact. What contact resistivity does it return, and by what factor is this wrong?
4. Can the measured line reveal the strip? How can the result be corrected?
5. Which neglected effects matter most in a real film?

Assume an ohmic interface, an equipotential metal, no current around the sides of the contacts, and the same \(R_s\) under the metal as between the contacts. The film is thin compared with \(L_T\), so its potential depends on the position along the current alone. The equations hold in any consistent units, atomic units included; the numbers are in engineering units.

## Hints

**Hint 1.** Let \(V(x)\) be the film potential relative to the metal, and \(I(x)\) the current still in the film. Write one equation for the voltage drop along a short piece of film and one for the current it loses to the metal.

**Hint 2.** At the rear end of the contact, no current remains in the film. This fixes one of the two integration constants. The other cancels from the ratio of voltage to current.

**Hint 3.** Ask what happens to \(I\) along a strip through which no current can leave.

**Hint 4.** The extraction uses the slope and the intercept of the line. Decide which of them the strip changes, then count how often the changed quantity enters the contact resistivity.

## Full solution

### 1. The contacted part

Put \(x=0\) where true contact begins and let \(x\) increase toward the rear, so that the contact ends at \(x=\ell\). Count \(I\) as positive toward the rear.

A piece of film of length \(dx\) and width \(W\) has resistance \(R_s\,dx/W\). The potential falls along the current, so

\[
\frac{dV}{dx}=-\frac{R_s}{W}I .
\]

The current density into the metal is \(V/\rho_c\), and the piece has area \(W\,dx\). What enters the metal is lost from the film:

\[
\frac{dI}{dx}=-\frac{W}{\rho_c}V .
\]

Differentiate the first equation and insert the second. The two minus signs cancel, and so does \(W\):

\[
\frac{d^2V}{dx^2}=-\frac{R_s}{W}\frac{dI}{dx}
=\frac{R_s}{\rho_c}V=\frac{V}{L_T^2}.
\]

The condition \(I(\ell)=0\) means \(V'(\ell)=0\). The solution with zero slope at \(x=\ell\) is

\[
V(x)=A\cosh\frac{\ell-x}{L_T}.
\]

Its derivative is \(V'=-(A/L_T)\sinh[(\ell-x)/L_T]\), so the current is

\[
I(x)=-\frac{W}{R_s}V'(x)=\frac{WA}{R_sL_T}\sinh\frac{\ell-x}{L_T}.
\]

The resistance of the contacted part is the ratio at its entrance, where \(A\) cancels:

\[
R_0=\frac{V(0)}{I(0)}=\frac{R_sL_T}{W}\coth\frac{\ell}{L_T}.
\]

For \(\ell\gg L_T\) the hyperbolic cotangent tends to 1, and

\[
R_0\to\frac{R_sL_T}{W}.
\]

In this limit \(V\) and \(I\) both decay as \(e^{-x/L_T}\). The transfer length is the distance over which the current in the film falls by a factor \(e\).

For the given numbers,

\[
L_T=\sqrt{\frac{10^{-6}\ \text{ohm cm}^2}{100\ \text{ohm}}}
=10^{-4}\ \text{cm},
\]

which is 1 µm. The contacted length is \(10-0.5=9.5\) µm. Since \(\coth u-1\approx2e^{-2u}\) for large \(u\), the long-contact limit is in error by about \(2e^{-19}\approx10^{-8}\), relative to \(R_0\). The long-contact assumption is therefore not the source of the trouble here.

### 2. The strip and the measured line

In the strip no current passes between film and metal, so \(dI/dx=0\). The whole current flows on through the film to the place where contact begins. The strip is thus an ordinary resistor \(R_s\delta/W\) in series with \(R_0\). Measured from the metal front edge, the contact has resistance

\[
R_c=\frac{R_s}{W}(\delta+L_T).
\]

At the other contact the current runs from metal to film. Reversing the signs of all currents and voltages leaves their ratio unchanged, so that contact has the same resistance. The film between the front edges adds \(R_sd/W\). In total,

\[
R(d)=\frac{R_s}{W}\left(d+2\delta+2L_T\right).
\]

With \(R_s/W=1\) ohm per µm, the spacing of 2 µm gives \(2+1+2=5\) ohm. At 40 µm the result is \(40+1+2=43\) ohm. The slope is \((43-5)/(40-2)=1\) ohm per µm, and the intercept at \(d=0\) is \(5-2=3\) ohm.

Half the intercept, 1.5 ohm, is assigned to each contact. Without the strip it would be 1.0 ohm. At a current of 1 mA, the film potential relative to the metal falls linearly from 1.50 mV at the front edge to 1.00 mV at the end of the strip. From there it decays exponentially.

### 3. What the extraction returns

Call the slope \(m\) and the intercept \(b\). The standard reading of the line is

\[
R_{s,\text{app}}=mW,\qquad
L_{\text{app}}=\frac{b}{2m},\qquad
\rho_{\text{app}}=R_{s,\text{app}}L_{\text{app}}^2 .
\]

Here \(m=R_s/W\) and \(b=2R_s(\delta+L_T)/W\). The sheet resistance comes out right, but

\[
L_{\text{app}}=\frac{2R_s(\delta+L_T)/W}{2R_s/W}=L_T+\delta .
\]

Therefore

\[
\rho_{\text{app}}=R_s(L_T+\delta)^2
=R_sL_T^2\left(1+\frac{\delta}{L_T}\right)^2
=\rho_c\left(1+\frac{\delta}{L_T}\right)^2 ,
\]

where the last step uses \(R_sL_T^2=\rho_c\). For \(\delta/L_T=0.5\),

\[
\frac{\rho_{\text{app}}}{\rho_c}=(1.5)^2=2.25 .
\]

The apparent transfer length is 1.5 µm (15000 Å). The apparent contact resistivity is \(2.25\times10^{-6}\) ohm cm², or \(1.96\times10^{7}\) atomic units of \(\hbar a_0^2/e^2\), where \(a_0\) is the Bohr radius.

The square has a plain meaning. Since \(R_cW=R_sL_{\text{app}}\), the extraction can also be written as \(\rho_{\text{app}}=R_c\,(WL_{\text{app}})\), a resistance times an effective area. The strip raises the resistance by a factor 1.5. The extraction then reads the longer \(L_{\text{app}}\) as a larger area of current transfer, again by 1.5. In fact the strip transfers no current at all.

Expanding the square separates the contributions:

\[
\rho_{\text{app}}=\rho_c+2\delta\sqrt{\rho_cR_s}+R_s\delta^2 .
\]

In units of \(10^{-6}\) ohm cm², the three terms are 1, 1 and 0.25. Two limits follow.

- For \(\delta\ll L_T\), the relative error is \(2\delta/L_T\) to leading order. Even a strip of one hundredth of the transfer length causes an error of about 2 %.
- For \(\delta\gg L_T\), the result tends to \(R_s\delta^2\), which no longer contains \(\rho_c\). The extraction then measures the strip. For the present film this floor is \(0.25\times10^{-6}\) ohm cm². However much the true contact is improved, the apparent value stays above it within this model.

The series argument was tested on a resistor network of the whole two-contact structure, with cells of 0.01 µm. The network contains the local conduction laws but neither the hyperbolic solution nor the formula for \(R(d)\). Its resistances at the five spacings were fitted with a straight line and read in the standard way. For strips of 0, 0.25, 0.5 and 1.0 µm, the factor agreed with \((1+\delta/L_T)^2\), that is 1, 1.5625, 2.25 and 4, to within one part in \(10^4\).

### 4. Detecting and correcting the strip

The line contains \(L_T\) and \(\delta\) through their sum alone. A perfect contact with a transfer length of 1.5 µm gives the same line as the present contact with its strip. The straightness of the data is therefore no evidence that the strip is absent. More spacings reduce the random error of the fit but leave this ambiguity untouched.

If \(\delta\) is known independently, for instance from a cross-section image, two equivalent corrections are available. One subtracts it from the apparent transfer length:

\[
\rho_c=R_s\left(L_{\text{app}}-\delta\right)^2 .
\]

Here \(1.5-0.5=1.0\) µm, which restores \(10^{-6}\) ohm cm². The other plots the resistance against the distance between the places where contact begins, \(d'=d+2\delta\). Then

\[
R=\frac{R_s}{W}(d'+2L_T),
\]

and the standard reading is valid again. Applied to the network data, this correction returned the true \(\rho_c\) to within one part in \(10^4\).

As written, both corrections assume the same \(\delta\) at every contact. If the strips differ but are known, each resistance can be plotted against \(d\) plus the two strip lengths of its own pair. Both corrections also inherit the uncertainty of \(\delta\): a small error \(\epsilon\ll L_T\) in it changes the corrected \(\rho_c\) by a relative amount of about \(2\epsilon/L_T\).

### 5. A real film

The parameters lie in the regime of a 100 nm film of niobium-doped anatase TiO2, a transparent conductor. A rough carrier density of \(5\times10^{20}\) cm⁻³ and the chosen \(R_s\) imply a mobility of 12.5 cm²/Vs, a plausible size for such a film. The value of \(\rho_c\) was chosen to give a transfer length of 1 µm; real values depend strongly on the metal and on surface preparation. Current around the sides of the contacts, excluded in the problem, can outweigh the corrections below. If the film extends 5 µm beyond the metal on each side and the metal width \(W\) is still used in the extraction, a calculation in the plane of the film gives a factor roughly 10 % larger. The film should therefore be etched to the width of the metal. Another assumption open to doubt is an unchanged sheet resistance under the metal. With the rough depletion estimate below, relaxing it moves the factor from 2.25 to at most 2.315, a change of up to 2.9 %. A contact that reacts with its film, as a silicide does with silicon, consumes part of the conducting layer, and there the sheet resistance under the metal has to be determined separately.

The corrections below are taken one at a time, with everything else held fixed.

**Depletion.** Suppose that the metal bends the bands by 0.50 eV under its whole area, strip included. With ionized donor density \(N\) and permittivity \(\varepsilon\), the field rises linearly across the depleted layer. Integrating it gives a potential drop \(eNw^2/(2\varepsilon)\), which fixes the layer width \(w\). For a relative permittivity of 40, \(w=2.1\) nm. The value that matters is the one along the film normal; a lower one gives a thinner layer, 1.6 nm for 23. The remaining conducting thickness is 97.9 nm, so the sheet resistance under the metal becomes \(fR_s\) with \(f=1.0215\). The contact resistance is then

\[
R_c=\frac{1}{W}\left(fR_s\delta+\sqrt{fR_s\rho_c}\right)
=\frac{R_s}{W}\left(f\delta+\sqrt f\,L_T\right).
\]

The apparent length is \(0.5107+1.0107=1.5214\) µm, and its square gives the factor 2.315. This is an upper estimate for the assumed bending. In the strip, an insulator 2 nm thick and of ordinary permittivity takes up most of the potential drop, so the film beneath it is much less depleted. With depletion under the true contact alone, the apparent length is \(0.5+1.0107=1.5107\) µm and the factor is 2.282. Full depletion also overstates \(w\), here by roughly 13 %, because the electron density in a degenerate film falls gradually.

**Vertical current.** Current must also climb through the film to reach the metal. In anatase the electron mass along the \(c\) axis is much larger than in the plane; rough values are 4.0 and 0.4 electron masses. If the \(c\) axis is normal to the film and the scattering time is the same in both directions, the vertical resistivity is \(a=10\) times the in-plane one. A two-dimensional network gives a factor of 2.297, against 2.255 for an isotropic film.

The size of this shift can be bounded. The true current pattern minimizes the dissipated power among all patterns that conserve current and carry the same total current, so any such trial pattern gives an upper bound on the resistance. Take the thin-film pattern. For a film of thickness \(t\), its vertical current density grows linearly from zero at the bottom to \(J(x)\) at the top, with mean square \(J^2/3\). For a total current \(I_0\), \(J=I_0e^{-x/L_T}/(WL_T)\), and the vertical resistivity is \(aR_st\). The added resistance is at most

\[
\frac{aR_st^2W}{3I_0^2}\int_0^\infty J^2\,dx
=\frac{R_s}{W}\,\frac{at^2}{6L_T}.
\]

This adds at most \(10\times0.01/6=0.0167\) µm to the apparent length, which gives an upper bound of about 2.300 on the factor. The network result respects the bound.

**Metal resistance.** Take a rough metal sheet resistance of 0.10 ohm per square. If the current enters evenly along the whole rear edge of each pad, each contact gains 0.008 ohm and the factor becomes 2.274. A small probe tip is much worse, because the current must then run sideways in a pad 100 µm wide and only 10 µm long. A probe 5 µm square at the middle of the rear edge, used for both current and voltage, adds roughly 0.08 ohm per contact and raises the factor to about 2.5. A separate voltage probe does not remove the error entirely: placed at the far rear corner of the pad, it gives a factor of about 2.15. Thick metal or a wide feed is needed for the equipotential assumption to hold.

**Temperature.** The estimated Fermi energy, 0.267 eV, is about ten times the thermal energy at 300 K, 0.0259 eV. The electrons are degenerate, so their density is taken as fixed. \(R_s\) is held fixed too, although in a real film the mobility may vary. If heating lowers \(\rho_c\) by an assumed 20 %, then \(L_T=\sqrt{0.8}=0.894\) µm, and the factor relative to the new \(\rho_c\) is \((1+0.5/0.894)^2=2.431\). The apparent resistivity falls to \(2.431\times0.8=1.94\), in units of \(10^{-6}\) ohm cm². That is a fall of 14 %, so the strip also hides part of a real change.

**Tunnelling and linearity.** For a strip filled with 2 nm of insulator and a rough barrier of 2.0 eV, a simple exponential estimate with the free-electron mass in the barrier gives a tunnelling resistivity of order \(10^3\) ohm cm², about nine orders of magnitude above \(\rho_c\). The estimate is very sensitive to mass and barrier. A mass of 0.5 gives about 0.5 ohm cm², and a mass of 0.3 with a barrier of 1 eV gives about \(10^{-4}\) ohm cm². Even the last value lowers the factor only to about 2.22, as in Variation 2, so the strip stays almost closed to current over this range. At 1 mA, the largest voltage across the contacted interface is 1.0 mV, well below the thermal voltage of 25.9 mV, which supports the ohmic assumption. The test voltage adds at most 0.0075 MV/cm to the field across the insulator, far below the rough MV/cm scale of oxide breakdown. This shows only that the measurement itself hardly stresses the insulator. A built-in field may be much larger: a potential difference of 0.5 V across 2 nm already gives 2.5 MV/cm.

## Variation 1: a short contact

**Question.** The metal is 2.0 µm long, strip included. What factor does the long-contact extraction give?

**Solution.** The contacted length is now \(\ell=2.0-0.5=1.5\) µm, so the hyperbolic cotangent must be kept:

\[
L_{\text{app}}=\delta+L_T\coth\frac{\ell}{L_T}
=0.5+\coth(1.5)=0.5+1.105=1.605\ \text{µm}.
\]

Squaring the unrounded length gives a factor of 2.575, which the network fit reproduces. Two errors now act together: the strip adds series resistance, and the remaining contact is too short to collect the current within its natural length.

In the opposite limit, \(\ell\ll L_T\), \(\coth(\ell/L_T)\approx L_T/\ell\) and \(L_{\text{app}}\approx\delta+L_T^2/\ell\). The contacted part then has resistance \(R_sL_T^2/(W\ell)=\rho_c/(W\ell)\), the value for uniform current over its whole area. Subtracting \(\delta\) from \(L_{\text{app}}\) no longer yields \(L_T\); the equation with the hyperbolic cotangent has to be solved instead.

## Variation 2: a leaky strip

**Question.** The metal is long again, but the strip conducts weakly, with contact resistivity \(\rho_g=100\rho_c\). How far does the factor fall?

**Solution.** The strip is itself a transmission line, with transfer length

\[
L_g=\sqrt{\rho_g/R_s}=10L_T=10\ \text{µm}.
\]

Let \(y\) run from the front edge to \(y=\delta\), where the voltage is \(V_1\) and the film current is \(I_1\). The solution of \(V''=V/L_g^2\) with these end values is

\[
V=V_1\cosh\frac{\delta-y}{L_g}
+\frac{R_sL_g}{W}I_1\sinh\frac{\delta-y}{L_g}.
\]

From \(I=-(W/R_s)V'\),

\[
I=\frac{W}{R_sL_g}V_1\sinh\frac{\delta-y}{L_g}
+I_1\cosh\frac{\delta-y}{L_g}.
\]

The good contact behind the strip sets \(V_1=(R_sL_T/W)I_1\). Take \(V/I\) at \(y=0\), divide numerator and denominator by \(\cosh(\delta/L_g)\), and write \(\tau=\tanh(\delta/L_g)\):

\[
L_{\text{app}}=\frac{W}{R_s}\frac{V(0)}{I(0)}
=L_g\,\frac{L_T+L_g\tau}{L_g+L_T\tau}.
\]

With \(\tau=\tanh(0.05)=0.04996\),

\[
L_{\text{app}}=10\times\frac{1+0.4996}{10+0.04996}=1.492\ \text{µm},
\]

and the factor is 2.226, again in agreement with the network fit. The leak lowers the factor itself by about 1 %, from 2.250 to 2.226.

The formula has the right limits. For \(L_g\to\infty\), \(L_g\tau\to\delta\) and the result returns to \(L_T+\delta\). For \(L_g=L_T\), the fraction equals 1 and \(L_{\text{app}}=L_T\), because the strip is then as good as the rest of the contact. A strip can thus pass some current and still spoil the extraction almost as much as an insulating one, provided that \(L_g\) is much longer than both \(\delta\) and \(L_T\).

## Table of computed values

```
film sheet resistance: 100.0 ohm/sq
true contact resistivity: 1.000e-06 ohm cm2
contact width: 100 um
metal length: 10.0 um
uncontacted strip: 0.50 um
true transfer length: 1.000 um
resistance at spacing 2 um: 5.000 ohm
resistance at spacing 5 um: 8.000 ohm
resistance at spacing 10 um: 13.000 ohm
resistance at spacing 20 um: 23.000 ohm
resistance at spacing 40 um: 43.000 ohm
fitted sheet resistance: 100.00 ohm/sq
contact resistance, no strip: 1.000 ohm
contact resistance, with strip: 1.500 ohm
apparent transfer length: 1.500 um
  the same: 15000 angstrom
apparent contact resistivity: 2.250e-06 ohm cm2
  the same: 1.956e+07 atomic units
overestimate factor: 2.250
resistivity from true spacing: 1.000e-06 ohm cm2
short metal length: 2.0 um
factor, short metal: 2.575
factor, strip leaking at 100 rho_c: 2.226
film thickness: 100 nm
carrier density (rough): 5.0e+20 cm-3
implied mobility: 12.5 cm2/Vs
in-plane mass (rough): 0.4 m_e
c-axis mass (rough): 4.0 m_e
factor, 2D isotropic film: 2.255
factor, 2D anisotropic film: 2.297
upper bound, anisotropic film: 2.300
relative permittivity (rough): 40
band bending (rough): 0.50 eV
depletion width: 2.10 nm
sheet resistance rise under metal: 2.15 %
factor with depletion: 2.315
metal sheet resistance (rough): 0.10 ohm/sq
added metal resistance: 0.0080 ohm
factor with metal resistance: 2.274
strip insulator thickness: 2.0 nm
strip barrier (rough): 2.0 eV
strip tunnelling resistivity: 1.7e+03 ohm cm2
Fermi energy: 0.267 eV
thermal energy at 300 K: 0.0259 eV
factor, rho_c lower by 20 %: 2.431
test current: 1.0 mA
largest interface voltage: 1.00 mV
front-edge voltage: 1.50 mV
largest field across strip: 0.0075 MV/cm
```
